# The smallest aligned coincidence cell of CaF2(111) on MoS2: a program that tests the result

```python
"""
Result under test: for aligned hexagonal lattices CaF2(111), a = 0.3862 nm,
and MoS2, a = 0.3160 nm, the smallest common cell with mismatch below 0.1 %
is 9x9 CaF2 on 11x11 MoS2.
Symbols: m, n = periods of CaF2 and MoS2 along the cell side;
mismatch f = (m*a_caf2 - n*a_mos2)/(n*a_mos2);
D = number of CaF2 surface cells in a common cell.
Lattice vectors are integer pairs in a basis with a 60 degree angle.
"""
import itertools
import math
import numpy as np
from scipy.optimize import brentq

a_caf2, a_mos2 = 0.3862, 0.3160      # nm, given
tolerance = 1.0e-3                   # 0.1 percent
ratio = a_caf2 / a_mos2
basis = np.array([[1.0, 0.5], [0.0, math.sqrt(3) / 2]])


def mismatch(m, n, a_c=a_caf2, a_m=a_mos2):
    return (m * a_c - n * a_m) / (n * a_m)


def best_partner(m, a_c=a_caf2, a_m=a_mos2):
    low = max(1, math.floor(m * a_c / a_m))
    return min((low, low + 1), key=lambda n: abs(mismatch(m, n, a_c, a_m)))


def smallest_aligned(a_c, a_m):
    for m in range(1, 1000):
        n = best_partner(m, a_c, a_m)
        if abs(mismatch(m, n, a_c, a_m)) < tolerance:
            return m, n
    raise RuntimeError("no cell found")


print(f"Input: a(CaF2) = {a_caf2:.4f} nm, a(MoS2) = {a_mos2:.4f} nm")
print(f"Ratio r = {ratio:.6f}; 11/9 = {11/9:.6f}")
print("m, m*a(CaF2) [nm], n, n*a(MoS2) [nm], mismatch [%]")
for m in range(1, 10):
    n = best_partner(m)
    print(f"{m:2d}  {m*a_caf2:.4f}  {n:2d}  {n*a_mos2:.4f}"
          f"  {100*mismatch(m, n):+.4f}")

m_best, n_best = smallest_aligned(a_caf2, a_mos2)
assert (m_best, n_best) == (9, 11)

# Analytic exclusion bound against an explicit search over all pairs.
gap_bound = 1 / 9 - 8 * abs(ratio - 11 / 9)
mismatch_bound = gap_bound / 10
smallest_excluded = min(abs(mismatch(m, n))
                        for m in range(1, 9) for n in range(1, 40))
assert smallest_excluded >= mismatch_bound > tolerance
print(f"Lower bound on |mismatch| for m<=8: {100*mismatch_bound:.3f} %")
print(f"Smallest |mismatch| found for m<=8: {100*smallest_excluded:.3f} %")

# Independent search: every sublattice of CaF2 with D <= 81, any shape.
# At this tolerance the error of each component stays below 0.5, so
# rounding gives the only MoS2 cell that could pass.
searched, passing = 0, []
inverse_basis = np.linalg.inv(basis)
for D in range(1, 82):
    for p in range(1, D + 1):
        if D % p:
            continue
        q = D // p
        for shift in range(q):
            searched += 1
            cell_c = np.array([[p, 0], [shift, q]], dtype=float)
            cell_m = np.rint(ratio * cell_c)
            if abs(np.linalg.det(cell_m)) < 0.5:
                continue
            deform = (ratio * basis @ cell_c @ np.linalg.inv(cell_m)
                      @ inverse_basis)
            if np.linalg.norm(deform - np.eye(2), 2) < tolerance:
                passing.append((D, cell_c, cell_m))
assert len(passing) == 1 and passing[0][0] == 81
assert np.array_equal(passing[0][1], 9 * np.eye(2))
assert np.array_equal(passing[0][2], 11 * np.eye(2))
print(f"Common cells of any shape searched, D<=81: {searched}")
print(f"Cells passing: {len(passing)}, with D = {passing[0][0]}")

# Closest vector match (length and direction) for CaF2 vectors shorter than 9.
residuals = []
for i, j in itertools.product(range(-11, 12), repeat=2):
    if not 0 < i*i + i*j + j*j < 81:
        continue
    base_i, base_j = math.floor(ratio * i), math.floor(ratio * j)
    for k, l in itertools.product((base_i, base_i + 1),
                                  (base_j, base_j + 1)):
        if (k, l) != (0, 0):
            v = basis @ np.array([k, l])
            d = ratio * basis @ np.array([i, j]) - v
            residuals.append(np.linalg.norm(d) / np.linalg.norm(v))
assert min(residuals) > tolerance
print(f"Smallest vector residual below length 9: {100*min(residuals):.3f} %")

# Size of the chosen cell; area from the determinant and from the formula.
side = n_best * a_mos2
area = side**2 * np.linalg.det(basis)
assert math.isclose(area, math.sqrt(3) / 2 * side**2, rel_tol=1e-12)
atoms_c, atoms_m = 3 * m_best**2, 3 * n_best**2
strain_caf2 = side / (m_best * a_caf2) - 1
print(f"Chosen cell: {m_best}x{m_best} CaF2 on {n_best}x{n_best} MoS2")
print(f"Side = {side:.4f} nm = {10*side:.3f} angstrom; area = {area:.3f} nm^2")
print(f"Length difference = {m_best*a_caf2-side:+.4f} nm")
print(f"Strain put on CaF2 = {100*strain_caf2:+.4f} %")
print(f"Surface cells: CaF2 {m_best**2}, MoS2 {n_best**2}")
print(f"Atoms: CaF2 {atoms_c}, MoS2 {atoms_m}, total {atoms_c+atoms_m}")

# Hexagonal cells when a twist is allowed: only lengths must agree.
vectors = [(i*i + i*j + j*j, i, j)
           for i in range(1, 16) for j in range(0, i + 1)]
twisted = []
for size_c, i, j in vectors:
    for size_m, k, l in vectors:
        f = ratio * math.sqrt(size_c / size_m) - 1
        if abs(f) < tolerance:
            u, v = basis @ np.array([i, j]), basis @ np.array([k, l])
            angle = abs(math.degrees(math.atan2(u[1], u[0])
                                     - math.atan2(v[1], v[0])))
            twisted.append((size_c, angle, size_m, f, (i, j), (k, l)))
size_c, angle, size_m, f_twist, u_pair, v_pair = min(twisted)
assert size_c < m_best**2 and angle > 0.01
print(f"Smallest twisted cell: CaF2 cells {size_c}, MoS2 cells {size_m}")
print(f"  vectors {u_pair} on {v_pair}, twist = {angle:.3f} deg")
print(f"  length mismatch = {100*f_twist:+.4f} %,"
      f" side = {math.sqrt(size_m)*a_mos2:.4f} nm")

# Twist whose displacement alone uses up the tolerance.
twist_limit = 2 * math.asin(tolerance / 2)
c, s = math.cos(twist_limit), math.sin(twist_limit)
rotation = np.array([[c, -s], [s, c]])
assert math.isclose(np.linalg.norm(rotation - np.eye(2), 2), tolerance,
                    rel_tol=1e-8)
print(f"Twist giving 0.1 % displacement: {math.degrees(twist_limit):.4f} deg")

# Rounding of the given constants.
half_digit = 0.00005                 # nm
corner_values = []
for sc, sm in itertools.product((-1, 1), repeat=2):
    ac, am = a_caf2 + sc * half_digit, a_mos2 + sm * half_digit
    assert smallest_aligned(ac, am) == (9, 11)
    corner_values.append(mismatch(9, 11, ac, am))
assert max(map(abs, corner_values)) > abs(mismatch(9, 11))
print(f"Mismatch range from input rounding: {100*min(corner_values):+.4f}"
      f" to {100*max(corner_values):+.4f} %")

# Thermal expansion of free lattices, rough typical coefficients.
alpha_c, alpha_m = 19e-6, 5e-6       # 1/K
T_ref, T_growth = 300.0, 600.0       # K


def hot_constants(delta_T):
    return (a_caf2 * (1 + alpha_c * delta_T),
            a_mos2 * (1 + alpha_m * delta_T))


heating_limit = brentq(
    lambda dT: mismatch(9, 11, *hot_constants(dT)) - tolerance, 0, 300)
linear_limit = (tolerance - mismatch(9, 11)) / (alpha_c - alpha_m)
assert math.isclose(heating_limit, linear_limit, rel_tol=0.01)
hot = hot_constants(T_growth - T_ref)
f_hot = mismatch(9, 11, *hot)
assert abs(f_hot) > tolerance
m_hot, n_hot = smallest_aligned(*hot)
print(f"Rough expansion: CaF2 {alpha_c*1e6:.0f}e-6 /K,"
      f" MoS2 {alpha_m*1e6:.0f}e-6 /K")
print(f"Reference {T_ref:.0f} K, growth {T_growth:.0f} K")
print(f"Heating at which 9-on-11 reaches 0.1 %: {heating_limit:.1f} K"
      f" (linear estimate {linear_limit:.1f} K)")
print(f"9-on-11 mismatch at growth temperature: {100*f_hot:+.3f} %")
print(f"Smallest aligned cell when hot: {m_hot} on {n_hot},"
      f" side {n_hot*hot[1]:.3f} nm")

print("success")
```

Running it gives:

```
Input: a(CaF2) = 0.3862 nm, a(MoS2) = 0.3160 nm
Ratio r = 1.222152; 11/9 = 1.222222
m, m*a(CaF2) [nm], n, n*a(MoS2) [nm], mismatch [%]
 1  0.3862   1  0.3160  +22.2152
 2  0.7724   3  0.9480  -18.5232
 3  1.1586   4  1.2640  -8.3386
 4  1.5448   5  1.5800  -2.2278
 5  1.9310   6  1.8960  +1.8460
 6  2.3172   7  2.2120  +4.7559
 7  2.7034   9  2.8440  -4.9437
 8  3.0896  10  3.1600  -2.2278
 9  3.4758  11  3.4760  -0.0058
Lower bound on |mismatch| for m<=8: 1.105 %
Smallest |mismatch| found for m<=8: 1.846 %
Common cells of any shape searched, D<=81: 5435
Cells passing: 1, with D = 81
Smallest vector residual below length 9: 1.164 %
Chosen cell: 9x9 CaF2 on 11x11 MoS2
Side = 3.4760 nm = 34.760 angstrom; area = 10.464 nm^2
Length difference = -0.0002 nm
Strain put on CaF2 = +0.0058 %
Surface cells: CaF2 81, MoS2 121
Atoms: CaF2 243, MoS2 363, total 606
Smallest twisted cell: CaF2 cells 61, MoS2 cells 91
  vectors (5, 4) on (6, 5), twist = 0.666 deg
  length mismatch = +0.0621 %, side = 3.0144 nm
Twist giving 0.1 % displacement: 0.0573 deg
Mismatch range from input rounding: -0.0345 to +0.0230 %
Rough expansion: CaF2 19e-6 /K, MoS2 5e-6 /K
Reference 300 K, growth 600 K
Heating at which 9-on-11 reaches 0.1 %: 75.6 K (linear estimate 75.5 K)
9-on-11 mismatch at growth temperature: +0.414 %
Smallest aligned cell when hot: 22 on 27, side 8.545 nm
success
```
